# Which atomic transitions go dark under polarized light, and why: a program that tests the result

```python
"""
Dark states of a degenerate dipole transition Jg -> Je, and the end of fluorescence.

Result under test: the number of ground states that light of polarization eps
cannot excite is 2 for J -> J-1, 1 for integer J -> J, 0 for half-integer J -> J
(but 1 if the light is circular), and 0 for J -> J+1. If such a state exists,
optical pumping ends all fluorescence.

Symbols: C_q = dipole operator in units of its reduced element (Clebsch-Gordan
coefficients), V = eps.C, eps = cos(chi) x + i sin(chi) y, Gamma = decay rate,
Omega = Rabi frequency for unit coefficient, Delta = detuning of the light.
Angular momenta are passed as doubled integers (g2 = 2 Jg, e2 = 2 Je).
Inside the master equation, rates are in units of Gamma and times in 1/Gamma.
"""
from functools import lru_cache
from itertools import combinations
import numpy as np
from scipy.linalg import expm
from scipy.constants import h, c, pi
from sympy import Rational
from sympy.physics.wigner import clebsch_gordan


@lru_cache(maxsize=None)
def dipole(g2, e2):
    """Matrices C_q, q = -1, 0, 1; rows and columns have m ascending."""
    ops = []
    for q in (-1, 0, 1):
        mat = np.zeros((e2 + 1, g2 + 1))
        for col in range(g2 + 1):
            m2 = -g2 + 2 * col
            f2 = m2 + 2 * q
            if abs(f2) <= e2:
                mat[(f2 + e2) // 2, col] = float(clebsch_gordan(
                    Rational(g2, 2), 1, Rational(e2, 2),
                    Rational(m2, 2), q, Rational(f2, 2)))
        ops.append(mat)
    return tuple(ops)


def coupling(g2, e2, eps):
    cm, c0, cp = dipole(g2, e2)
    x, y, z = eps
    return (-(x - 1j * y) * cp + (x + 1j * y) * cm) / np.sqrt(2) + z * c0


def ellipse(chi):
    return np.array([np.cos(chi), 1j * np.sin(chi), 0])


def m_values(j2):
    return np.arange(-j2, j2 + 1, 2) / 2


def spin(j2):
    m, j = m_values(j2), j2 / 2
    up = np.diag(np.sqrt(j * (j + 1) - m[:-1] * (m[:-1] + 1)), -1)
    return (up + up.T) / 2, (up - up.T) / 2j, np.diag(m)


def kernel(mat):
    _, s, vh = np.linalg.svd(mat)
    return vh[np.sum(s > 1e-10):].conj().T


def expected_dark(g2, e2, circular):
    if e2 < g2:
        return 2
    if e2 > g2:
        return 0
    return 1 if (g2 % 2 == 0 or circular) else 0


# Number of dark states for linear, general elliptical and circular light
rng = np.random.default_rng(4)
checked = 0
for g2 in range(1, 7):
    for e2 in (g2 - 2, g2, g2 + 2):
        if e2 < 0:
            continue
        for trial in range(6):
            frame = np.linalg.qr(rng.normal(size=(3, 3)))[0]
            linear = frame[:, 0].astype(complex)
            circ = (frame[:, 0] + 1j * frame[:, 1]) / np.sqrt(2)
            general = rng.normal(size=3) + 1j * rng.normal(size=3)
            general /= np.linalg.norm(general)
            for eps, is_circ in ((linear, False), (general, False), (circ, True)):
                found = kernel(coupling(g2, e2, eps)).shape[1]
                assert found == expected_dark(g2, e2, is_circ), (g2, e2, found)
                checked += 1

# Elliptical light is an invertible transform of linear light
chi = np.radians(20)
eta = np.arctanh(np.tan(chi))
for g2, e2 in ((2, 0), (3, 1), (4, 2), (2, 2), (3, 3), (4, 4), (2, 4)):
    left = np.diag(np.exp(eta * m_values(e2)))
    right = np.diag(np.exp(-eta * m_values(g2)))
    v_lin = coupling(g2, e2, np.array([1, 0, 0]))
    assert np.allclose(coupling(g2, e2, ellipse(chi)),
                       np.sqrt(np.cos(2 * chi)) * left @ v_lin @ right)

# J -> J: the coupling is eps.J / sqrt(J(J+1)); eps.J has eigenvalues m sqrt(eps.eps)
for j2 in range(1, 7):
    eps = rng.normal(size=3) + 1j * rng.normal(size=3)
    eps_j = sum(e * s for e, s in zip(eps, spin(j2)))
    assert np.allclose(coupling(j2, j2, eps),
                       eps_j / np.sqrt(j2 / 2 * (j2 / 2 + 1)))
    root = np.sqrt(np.sum(eps**2))
    values = np.linalg.eigvals(eps_j)
    for m in m_values(j2):
        assert np.min(abs(values - m * root)) < 1e-8
    if j2 % 2:
        law = np.sum(eps**2)**((j2 + 1) // 2) * np.prod(m_values(j2))
        assert np.isclose(np.linalg.det(eps_j), law)

# J -> J-1: both dark states are stretched states along tilted directions
tilt = np.tan(chi)
for g2 in (2, 3, 4, 5):
    pair = []
    for sign in (1, -1):
        n = (sign * np.sqrt(1 - tilt**2), 0, tilt)
        state = np.linalg.eigh(sum(a * s for a, s in zip(n, spin(g2))))[1][:, -1]
        assert np.linalg.norm(coupling(g2, g2 - 2, ellipse(chi)) @ state) < 1e-12
        pair.append(state)
    assert np.linalg.matrix_rank(np.array(pair)) == 2
    v_circ = coupling(g2, g2 - 2, ellipse(pi / 4))
    assert np.linalg.norm(v_circ[:, -2:]) < 1e-12

# 1 -> 1: the darkness is destructive interference
v11 = coupling(2, 2, ellipse(chi))
dark = kernel(v11)[:, 0]
prob = abs(dark)**2
assert np.allclose(prob, [(1 - np.sin(2*chi))/2, 0, (1 + np.sin(2*chi))/2])
flipped_strength = np.linalg.norm(v11 @ (dark * np.array([1, 1, -1])))**2
mixed_strength = float(prob @ np.sum(abs(v11)**2, axis=0))
dark_strength = np.linalg.norm(v11 @ dark)**2
assert np.isclose(flipped_strength, np.cos(2 * chi)**2 / 2)
assert np.isclose(mixed_strength, flipped_strength / 2) and dark_strength < 1e-20

# Decay spreads a set of excited sublevels over a ground space of higher dimension;
# only the full excited set of J -> J has no room to grow, and it reaches every ground state
for g2, e2 in ((2, 0), (3, 1), (4, 2), (6, 4), (1, 1), (2, 2), (3, 3), (4, 4)):
    for size in range(1, e2 + 2):
        for subset in combinations(range(e2 + 1), size):
            image = np.hstack([op.T[:, list(subset)] for op in dipole(g2, e2)])
            reached = np.linalg.matrix_rank(image)
            if e2 < g2:
                assert reached >= size + 2
            elif size <= e2:
                assert reached >= size + 1
            else:
                assert reached == g2 + 1

# Master equation
gamma = 3.0e7
wavelength = 800e-9
omega, delta = 1.0, 0.5
photon_energy = h * c / wavelength


def liouvillian(g2, e2, angle):
    ng, ne = g2 + 1, e2 + 1
    dim = ng + ne
    one = np.eye(dim)
    excited = np.diag([0.0] * ng + [1.0] * ne)
    ham = -delta * excited.astype(complex)
    v = coupling(g2, e2, ellipse(angle))
    ham[ng:, :ng] = omega / 2 * v
    ham[:ng, ng:] = omega / 2 * v.conj().T
    gen = -1j * (np.kron(ham, one) - np.kron(one, ham.T))
    total = np.zeros((dim, dim))
    for op in dipole(g2, e2):
        jump = np.zeros((dim, dim))
        jump[:ng, ng:] = op.T
        gen += np.kron(jump, jump)
        total += jump.T @ jump
    assert np.allclose(total, excited)
    gen -= (np.kron(total, one) + np.kron(one, total.T)) / 2
    start = np.diag([1 / ng] * ng + [0.0] * ne).astype(complex).ravel()
    return gen, start, excited.ravel()


def final_state(g2, e2, angle):
    """Final excited population and, if dark, mean number of photons emitted."""
    gen, start, excited = liouvillian(g2, e2, angle)
    end = expm(gen * 1e4) @ start
    population = float((excited @ end).real)
    n_dark = kernel(coupling(g2, e2, ellipse(angle))).shape[1]
    s = np.linalg.svd(gen, compute_uv=False)
    assert np.sum(s < 1e-10) == max(n_dark**2, 1)
    if n_dark == 0:
        # nearly circular light leaves a small but truly nonzero population
        assert population > 1e-6
        return n_dark, population, None
    assert abs(population) < 1e-8
    integral = np.linalg.lstsq(gen, end - start, rcond=1e-10)[0]
    return n_dark, abs(population), float((excited @ integral).real)


def bright_formula(j2, angle):
    v = coupling(j2, j2, ellipse(angle))
    t = np.trace(np.linalg.inv(v.conj().T @ v)).real / (j2 + 1)
    return 1 / (2 + t * (1 + 4 * delta**2) / omega**2)


def name(j2):
    return str(j2 // 2) if j2 % 2 == 0 else f"{j2}/2"


print(f"wavelength = {wavelength*1e9:.0f} nm, Gamma = {gamma:.2e} 1/s")
print(f"Omega/Gamma = {omega:.2f}, Delta/Gamma = {delta:.2f}")
print(f"photon energy = {photon_energy:.4e} J")
print(f"dark-state counts checked: {checked} cases")
print(f"chi = 20 deg: eta = {eta:.4f}, eps.eps = {np.cos(2*chi):.4f}")
print(f"J->J-1 dark directions: n_z = {tilt:.4f}, "
      f"angle to z = {np.degrees(np.arccos(tilt)):.2f} deg")
print(f"1->1 dark state: P(-1) = {prob[0]:.4f}, P(+1) = {prob[2]:.4f}")
print(f"1->1 absorption strength, phase reversed: {flipped_strength:.4f}")
print(f"1->1 absorption strength, no coherence: {mixed_strength:.4f}")

print("transition, chi (deg), dark states, final P_e, photons emitted")
results = {}
for g2, e2 in ((2, 0), (4, 2), (2, 2), (4, 4), (1, 1), (3, 3), (2, 4)):
    for degrees in (0, 20, 45):
        out = final_state(g2, e2, np.radians(degrees))
        results[g2, e2, degrees] = out
        if g2 == e2 and g2 % 2 and degrees < 45:
            assert np.isclose(out[1], bright_formula(g2, np.radians(degrees)),
                              rtol=1e-6)
        tail = "unlimited" if out[2] is None else f"{out[2]:.4f}"
        print(f"{name(g2)}->{name(e2)}, {degrees}, {out[0]}, {out[1]:.4f}, {tail}")

# Photon numbers from branching ratios: P(bright at start) / P(dark per decay)
for degrees in (0, 20, 45):
    assert np.isclose(results[2, 0, degrees][2], (1/3) / (2/3), atol=1e-6)
assert np.isclose(results[2, 2, 0][2], (2/3) / (1/2), atol=1e-6)
assert np.isclose(results[1, 1, 45][2], (1/2) / (1/3), atol=1e-6)

print("time (us), P_e for 1->1, P_e for 1->2, at chi = 20 deg")
gen_a, start_a, exc_a = liouvillian(2, 2, chi)
gen_b, start_b, exc_b = liouvillian(2, 4, chi)
for microseconds in (0.1, 0.5, 2.0, 10.0):
    tau = gamma * microseconds * 1e-6
    pop_a = (exc_a @ expm(gen_a * tau) @ start_a).real
    pop_b = (exc_b @ expm(gen_b * tau) @ start_b).real
    print(f"{microseconds:.1f}, {abs(pop_a):.3e}, {pop_b:.4f}")

print("1/2->1/2: chi (deg), final P_e, radiated power (W)")
for degrees in (0, 20, 40, 44):
    angle = np.radians(degrees)
    population = final_state(1, 1, angle)[1]
    closed = 1 / (2 + 3 * (1 + 4 * delta**2)
                  / (omega**2 * np.cos(2 * angle)**2))
    assert np.isclose(population, closed, rtol=1e-6)
    print(f"{degrees}, {population:.3e}, {photon_energy*gamma*population:.3e}")

print("success")
```

Printed output:

```
wavelength = 800 nm, Gamma = 3.00e+07 1/s
Omega/Gamma = 1.00, Delta/Gamma = 0.50
photon energy = 2.4831e-19 J
dark-state counts checked: 306 cases
chi = 20 deg: eta = 0.3815, eps.eps = 0.7660
J->J-1 dark directions: n_z = 0.3640, angle to z = 68.66 deg
1->1 dark state: P(-1) = 0.1786, P(+1) = 0.8214
1->1 absorption strength, phase reversed: 0.2934
1->1 absorption strength, no coherence: 0.1467
transition, chi (deg), dark states, final P_e, photons emitted
1->0, 0, 2, 0.0000, 0.5000
1->0, 20, 2, 0.0000, 0.5000
1->0, 45, 2, 0.0000, 0.5000
2->1, 0, 2, 0.0000, 1.5000
2->1, 20, 2, 0.0000, 1.5000
2->1, 45, 2, 0.0000, 1.5000
1->1, 0, 1, 0.0000, 1.3333
1->1, 20, 1, 0.0000, 1.3333
1->1, 45, 1, 0.0000, 1.3333
2->2, 0, 1, 0.0000, 4.4000
2->2, 20, 1, 0.0000, 3.2681
2->2, 45, 1, 0.0000, 2.3500
1/2->1/2, 0, 0, 0.1250, unlimited
1/2->1/2, 20, 0, 0.0818, unlimited
1/2->1/2, 45, 1, 0.0000, 1.5000
3/2->3/2, 0, 0, 0.0536, unlimited
3/2->3/2, 20, 0, 0.0160, unlimited
3/2->3/2, 45, 1, 0.0000, 1.8651
1->2, 0, 0, 0.1852, unlimited
1->2, 20, 0, 0.2219, unlimited
1->2, 45, 0, 0.2500, unlimited
time (us), P_e for 1->1, P_e for 1->2, at chi = 20 deg
0.1, 1.230e-01, 0.2062
0.5, 3.257e-02, 0.1953
2.0, 6.369e-04, 0.2180
10.0, 4.893e-13, 0.2219
1/2->1/2: chi (deg), final P_e, radiated power (W)
0, 1.250e-01, 9.311e-13
20, 8.180e-02, 6.094e-13
40, 4.976e-03, 3.706e-14
44, 2.029e-04, 1.512e-15
success
```
